**Misfit and dislocation spacing at the Fe(001)/MgO(001) interface**

For Fe period *a* and oxygen-net period *p* = *a*(MgO)/√2, misfit lines with Burgers vector *a*⟨100⟩ are spaced by *D* = *ap*/(*p* − *a*); for ½*a*⟨111⟩ the spacing is *D*/√2. The program builds the oxygen net from atomic positions and asserts that both spacings agree with counts of registry changes along rows of atoms. It compares the orbital-mixing formulas with two-dimensional quadrature, and the area within dislocation cores with a count on a grid. It also compares a formula for the strain kept by a thin MgO layer with direct minimisation of the elastic energy, to within 5%; both give each misfit line the energy of an isolated line. The output gives a mismatch of 3.73% relative to Fe and spacings of 7.99 nm and 5.65 nm. In the model, mixing of the s-like channel with x²−y² is largest on a dislocation line and vanishes where lines cross. With isolated-line energies, strain kept by a 2 nm MgO layer widens *D* to 12.9 nm. This overstates the effect, because the elastic fields of neighbouring lines overlap strongly: a periodic array with the same core term gives about 8.4 to 10.2 nm, depending on how the core is treated. Heating through 300 K changes *D* by roughly 1% for the expansion coefficients used, but these are too rough to fix the sign of the change.

## Numerical check

```python
"""Misfit of Fe(001) on MgO(001) turned by 45 degrees, and dislocation spacing.

Result under test: square nets of periods a (Fe) and p = a_MgO/sqrt(2)
have misfit lines spaced by D = a*p/(p-a) for Burgers vector a<100>,
and by D/sqrt(2) for Burgers vector a/2<111>.
Also tested: the loss of fourfold symmetry on a line, using orbital mixing
in a shifted oxygen-net potential, and an isolated-line estimate of the
strain kept by a thin MgO layer.
Lengths are in nm. Material inputs are rough room-temperature values.
"""
import itertools
import numpy as np
from scipy.optimize import minimize

a_fe, a_mgo = 0.287, 0.421
poisson = 0.2
expansion_fe, expansion_mgo = 12e-6, 11e-6   # 1/K, rough
heating = 300.0                              # K
core_width = 1.0
device_width = 40.0
orbital_width = 0.08


def spacing(period_fe, period_mgo):
    return period_fe * period_mgo / (period_mgo - period_fe)


p = a_mgo / np.sqrt(2)
f_fe = (p - a_fe) / a_fe
f_mgo = (p - a_fe) / p
D = spacing(a_fe, p)
D_half = D / np.sqrt(2)

# Oxygen net from the conventional cell, turned by 45 degrees.
sites = np.array([(i + s, j + s) for i in range(-2, 3)
                  for j in range(-2, 3) for s in (0, 0.5)]) * a_mgo
turn = np.array([[1, -1], [1, 1]]) / np.sqrt(2)
sites = sites @ turn.T
lengths = np.linalg.norm(sites, axis=1)
nearest_length = lengths[lengths > 1e-9].min()
nearest = sites[np.abs(lengths - nearest_length) < 1e-9]
assert len(nearest) == 4
assert abs(nearest_length - p) < 1e-12
assert np.all(np.min(np.abs(nearest), axis=1) < 1e-12)

# Count the slips of registry along a long row of Fe atoms.
row = np.arange(40000) * a_fe
offset = row / p - np.round(row / p)
slips = row[1:][np.abs(np.diff(offset)) > 0.5]
D_count = (slips[-1] - slips[0]) / (len(slips) - 1)
assert abs(D_count - D) < 0.005

# Along the diagonal, either of two Fe layers may sit over oxygen.
oxygen = np.arange(40000) * p * np.sqrt(2)
phase = oxygen / (a_fe * np.sqrt(2))
distance_first = np.abs(phase - np.round(phase))
distance_second = np.abs(phase - 0.5 - np.round(phase - 0.5))
first_is_best = distance_first < distance_second
walls = oxygen[1:][first_is_best[1:] != first_is_best[:-1]]
D_half_count = (walls[-1] - walls[0]) / (len(walls) - 1)
assert abs(D_half_count - D_half) < 0.005

# Orbital mixing by the shifted net, in units of the potential amplitude V0.
g = 2 * np.pi / p
w = orbital_width


def mixing_quadrature(ux, uy, points):
    t = np.linspace(-7 * w, 7 * w, points)
    x, y = np.meshgrid(t, t, indexing="ij")
    s = np.exp(-(x**2 + y**2) / (2 * w**2))
    px = x * s
    d = (x**2 - y**2) * s
    potential = np.cos(g * (x + ux)) + np.cos(g * (y + uy))
    norm_s = np.sqrt(np.sum(s * s))
    return np.array([np.sum(s * potential * orbital)
                     / (norm_s * np.sqrt(np.sum(orbital**2)))
                     for orbital in (px, d)])


def mixing_formula(ux, uy):
    q = np.exp(-(g * w)**2 / 4)
    return np.array([-g * w / np.sqrt(2) * q * np.sin(g * ux),
                     -(g * w)**2 / 4 * q * (np.cos(g * ux) - np.cos(g * uy))])


registries = {"over O (0,0)": (0, 0), "flank (p/4,0)": (p / 4, 0),
              "line (p/2,0)": (p / 2, 0), "crossing (p/2,p/2)": (p / 2, p / 2)}
mixing = {}
mesh_shift = 0.0
for name, (ux, uy) in registries.items():
    coarse = mixing_quadrature(ux, uy, 81)
    fine = mixing_quadrature(ux, uy, 161)
    mesh_shift = max(mesh_shift, np.max(np.abs(fine - coarse)))
    assert np.allclose(fine, mixing_formula(ux, uy), atol=1e-8)
    mixing[name] = fine
assert mesh_shift < 1e-8
assert np.max(np.abs(mixing["over O (0,0)"])) < 1e-10
assert np.max(np.abs(mixing["crossing (p/2,p/2)"])) < 1e-10
assert abs(mixing["line (p/2,0)"][1]) > 0.1
scan = np.linspace(0, p, 41)
largest_d = max(abs(mixing_quadrature(ux, uy, 61)[1])
                for ux in scan[::2] for uy in scan[::2])
assert abs(largest_d - abs(mixing["line (p/2,0)"][1])) < 1e-6

# Area closer than half a core width to a line of the square network.
area_fraction = 1 - (1 - core_width / D)**2
t = (np.arange(2000) + 0.5) / 2000 * D
near = np.minimum(t, D - t) < core_width / 2
area_count = np.mean(near[:, None] | near[None, :])
assert abs(area_count - area_fraction) < 0.002

# Strain kept by an MgO layer of thickness h on thick Fe (shear modulus = 1).
# Each line is given the energy of an isolated line. This overstates the strain,
# because the elastic fields of neighbouring lines overlap.


def kept_strain(h):
    return (a_fe * (np.log(h / a_fe) + 1)
            / (8 * np.pi * (1 + poisson) * h))


def kept_strain_minimised(h):
    lame = 2 * poisson / (1 - 2 * poisson)
    line_energy = (a_fe**2 / (4 * np.pi * (1 - poisson))
                   * (np.log(h / a_fe) + 1))

    def energy(percent):
        e, ez = percent[0] / 100, percent[1] / 100
        # In-plane compression e, free normal strain ez.
        layer = h * (2 * e**2 + ez**2 + lame / 2 * (ez - 2 * e)**2)
        line_density = 1 / a_fe - 1 / (p * (1 - e))
        return 1e4 * (layer + 2 * line_density * line_energy)

    found = minimize(energy, [1.0, 0.5], method="Nelder-Mead",
                     options={"xatol": 1e-7, "fatol": 1e-9, "maxiter": 2000})
    assert found.success
    return found.x[0] / 100


strain_rows = []
for h in (2.0, 5.0, 20.0):
    e = kept_strain(h)
    # The formula linearises the line density, an error of order the misfit.
    assert abs(kept_strain_minimised(h) / e - 1) < 0.05
    assert 0 < e < f_mgo
    strain_rows.append((h, e, spacing(a_fe, p * (1 - e))))
assert strain_rows[0][2] > strain_rows[1][2] > strain_rows[2][2] > D

# Rounding of the lattice constants and heating.
half_digit = 0.0005
corners = [spacing(a_fe + i * half_digit,
                   (a_mgo + j * half_digit) / np.sqrt(2))
           for i, j in itertools.product((-1, 1), repeat=2)]
D_hot = spacing(a_fe * (1 + expansion_fe * heating),
                p * (1 + expansion_mgo * heating))
thermal_change = D_hot / D - 1
strain_change = strain_rows[0][2] / D - 1
assert abs(thermal_change) < strain_change
n_fe = int(round(D / a_fe))
n_mgo = n_fe - 1

print(f"Fe lattice constant (input): {a_fe:.3f} nm")
print(f"MgO lattice constant (input): {a_mgo:.3f} nm")
print(f"MgO net period p: {p:.4f} nm")
print(f"Period difference p - a: {p - a_fe:.4f} nm")
print(f"Cube-on-cube mismatch, relative to Fe: {100*(a_mgo/a_fe-1):.1f} %")
print(f"Rotated mismatch f, relative to Fe: {100*f_fe:.2f} %")
print(f"Rotated mismatch f0, relative to MgO: {100*f_mgo:.2f} %")
print(f"Spacing D, b = a<100>: {D:.2f} nm")
print(f"Same, counted from atoms: {D_count:.2f} nm")
print(f"Spacing, b = a/2<111>: {D_half:.2f} nm")
print(f"Same, counted from atoms: {D_half_count:.2f} nm")
print(f"Fe periods in D: {D/a_fe:.2f}; MgO periods in D: {D/p:.2f}")
print(f"{n_fe} Fe periods: {n_fe*a_fe:.3f} nm")
print(f"{n_mgo} MgO periods: {n_mgo*p:.3f} nm")
print(f"Device width (input): {device_width:.0f} nm")
print(f"Lines across device, each direction: {device_width/D:.1f}")
print(f"Core width (rough input): {core_width:.1f} nm")
print(f"Area within cores: {100*area_fraction:.0f} %")
print(f"Orbital width w (model input): {w:.2f} nm")
print(f"Product g*w: {g*w:.3f}")
for name, (to_p, to_d) in mixing.items():
    print(f"|mixing|/V0 {name}: px {abs(to_p):.3f}, x2-y2 {abs(to_d):.3f}")
print(f"Mixing shift, 81 to 161 mesh points: {mesh_shift:.1e} V0")
print(f"D range from rounded inputs: {min(corners):.2f} to "
      f"{max(corners):.2f} nm")
print(f"Expansion Fe, MgO (rough): {expansion_fe*1e6:.0f}, "
      f"{expansion_mgo*1e6:.0f} ppm/K")
print(f"Heating (input): {heating:.0f} K")
print(f"Change of D on heating: {100*thermal_change:+.1f} %")
print(f"Poisson ratio (rough input): {poisson:.1f}")
for h, e, D_strained in strain_rows:
    print(f"MgO {h:.0f} nm, isolated lines: kept strain {100*e:.2f} %, D {D_strained:.1f} nm")
print(f"Change of D from strain at 2 nm, isolated lines: {100*strain_change:+.0f} %")
print("tests ok")
```

Printed output:

```
Fe lattice constant (input): 0.287 nm
MgO lattice constant (input): 0.421 nm
MgO net period p: 0.2977 nm
Period difference p - a: 0.0107 nm
Cube-on-cube mismatch, relative to Fe: 46.7 %
Rotated mismatch f, relative to Fe: 3.73 %
Rotated mismatch f0, relative to MgO: 3.59 %
Spacing D, b = a<100>: 7.99 nm
Same, counted from atoms: 7.99 nm
Spacing, b = a/2<111>: 5.65 nm
Same, counted from atoms: 5.65 nm
Fe periods in D: 27.84; MgO periods in D: 26.84
28 Fe periods: 8.036 nm
27 MgO periods: 8.038 nm
Device width (input): 40 nm
Lines across device, each direction: 5.0
Core width (rough input): 1.0 nm
Area within cores: 23 %
Orbital width w (model input): 0.08 nm
Product g*w: 1.689
|mixing|/V0 over O (0,0): px 0.000, x2-y2 0.000
|mixing|/V0 flank (p/4,0): px 0.585, x2-y2 0.349
|mixing|/V0 line (p/2,0): px 0.000, x2-y2 0.699
|mixing|/V0 crossing (p/2,p/2): px 0.000, x2-y2 0.000
Mixing shift, 81 to 161 mesh points: 1.1e-16 V0
D range from rounded inputs: 7.40 to 8.69 nm
Expansion Fe, MgO (rough): 12, 11 ppm/K
Heating (input): 300 K
Change of D on heating: +1.2 %
Poisson ratio (rough input): 0.2
MgO 2 nm, isolated lines: kept strain 1.40 %, D 12.9 nm
MgO 5 nm, isolated lines: kept strain 0.73 %, D 10.0 nm
MgO 20 nm, isolated lines: kept strain 0.25 %, D 8.6 nm
Change of D from strain at 2 nm, isolated lines: +62 %
tests ok
```
